\section*{Hamann's minimisation of the residual kinetic energy}

\subsection*{Premises and conventions}

I use Hartree atomic units, with lengths in bohr and energies in hartree, and I treat one channel of angular momentum $l$. A state is $\psi=r^{-1}u(r)Y_{lm}$ with real $u$, and the radial kinetic operator is $L/2$, where
\begin{equation}
L=-\frac{d^2}{dr^2}+\frac{l(l+1)}{r^2}.
\end{equation}
A prime denotes the derivative with respect to the argument. The Riccati--Bessel function $\hat\jmath(z)=zj_l(z)$ satisfies $L\hat\jmath(qr)=q^2\hat\jmath(qr)$, vanishes as $z^{l+1}$ at the origin, and for large $z$ obeys
\begin{equation}\label{eq:asym}
\hat\jmath(z)=\sin(z-l\pi/2)+O(z^{-1}),\qquad
\hat\jmath'(z)=\cos(z-l\pi/2)+O(z^{-1}).
\end{equation}
Both functions are therefore bounded for $z\ge0$. I make four premises.
\begin{enumerate}
\item The all-electron function $u_{\rm AE}$ is a normalised bound solution of $(L/2+V)u_{\rm AE}=\varepsilon u_{\rm AE}$. At and beyond a core radius $r_c$ it is infinitely differentiable, and it decays exponentially together with each of its derivatives.
\item The pseudo wave function $u$ equals $u_{\rm AE}$ for $r>r_c$. For $r<r_c$ it is
\begin{equation}
u(r)=\sum_{i=1}^{N}c_ib_i(r),\qquad b_i(r)=\hat\jmath(k_ir),
\end{equation}
with $N$ distinct, fixed, positive wave numbers $k_i$.
\item The value of $u$ and its first $M-1$ derivatives are continuous at $r_c$, with $2\le M<N$:
\begin{equation}\label{eq:match}
Cc=d,\qquad C_{pi}=b_i^{(p)}(r_c),\qquad d_p=u_{\rm AE}^{(p)}(r_c),
\end{equation}
where $p=0,\dots,M-1$. The matrix $C$ has rank $M$.
\item The norm inside the core is conserved:
\begin{equation}\label{eq:norm}
c^TSc=W,\qquad S_{ij}=\int_0^{r_c}b_ib_j\,dr,\qquad W=\int_0^{r_c}u_{\rm AE}^2\,dr.
\end{equation}
\end{enumerate}

To build a separable potential from such a $u$, I take a bounded local potential $V_{\rm loc}$ equal to $V$ beyond $r_c$ and set $\chi=(\varepsilon-L/2-V_{\rm loc})u$. This contains no delta function, because $u$ and $u'$ are continuous, and it vanishes beyond $r_c$ by premises 1 and 2. If $\langle\chi|u\rangle\ne0$, the operator $V_{\rm NL}=|\chi\rangle\langle\chi|/\langle\chi|u\rangle$ maps $u$ to $\chi$, so that $(L/2+V_{\rm loc}+V_{\rm NL})u=\varepsilon u$. I can thus spend the freedom left in $c$ on the plane-wave convergence of $u$ while keeping the eigenvalue $\varepsilon$.

\subsection*{The quantity to be minimised}

For a radial function $v$ I define the transform
\begin{equation}
\tilde v(q)=\sqrt{2/\pi}\int_0^\infty v(r)\,\hat\jmath(qr)\,dr .
\end{equation}
By the partial-wave expansion of $e^{-\mathrm i\mathbf q\cdot\mathbf r}$, the unitary Fourier transform of $\psi$ is $(-\mathrm i)^lq^{-1}\tilde u(q)Y_{lm}$. Parseval's theorem then gives $\int_0^\infty\tilde u^2dq=1$. Applied to the gradient, it gives
\begin{equation}
T(v,w)\equiv\frac12\int_0^\infty\Big(v'w'+\frac{l(l+1)}{r^2}vw\Big)dr=\frac12\int_0^\infty q^2\tilde v\tilde w\,dq
\end{equation}
for continuous, piecewise smooth $v$ and $w$ that are $O(r^{l+1})$ at the origin and decay exponentially with their derivatives. The part of this integral above a cutoff $q_c$ is the symmetric bilinear form
\begin{equation}\label{eq:form}
R(v,w)=\frac12\int_{q_c}^\infty q^2\tilde v\tilde w\,dq=T(v,w)-\frac12\int_0^{q_c}q^2\tilde v\tilde w\,dq .
\end{equation}
The residual kinetic energy is $E_r(q_c)=R(u,u)$, the kinetic energy carried by plane waves with $q>q_c$. Since $q^2\ge q_c^2$ for those waves, the norm they carry is at most $2E_r/q_c^2$. My problem is to minimise $E_r$ at fixed $q_c>0$ subject to \eqref{eq:match} and \eqref{eq:norm}.

\subsection*{Removing the linear constraints}

The $b_i$ are eigenfunctions of $L$ with distinct eigenvalues $k_i^2$, so they are linearly independent on $(0,r_c)$ and $S$ is positive definite. Because $C$ has full row rank, $CS^{-1}C^T$ is positive definite as well, and I can define
\begin{equation}\label{eq:c0}
c^0=S^{-1}C^T(CS^{-1}C^T)^{-1}d .
\end{equation}
Multiplication by $C$ shows that $Cc^0=d$. Any other solution of \eqref{eq:match} differs from $c^0$ by a vector in the null space of $C$, whose dimension is $\nu=N-M$. I orthonormalise a basis of that space by the Gram--Schmidt procedure in the metric $S$ and collect it in the columns of an $N\times\nu$ matrix $P$. The solutions of the matching conditions are then
\begin{equation}
c=c^0+Py,\qquad CP=0,\qquad P^TSP=1,
\end{equation}
with $y$ an arbitrary real vector of $\nu$ components. The choice \eqref{eq:c0} removes the cross term from the norm, since
\begin{equation}
P^TSc^0=(CP)^T(CS^{-1}C^T)^{-1}d=0 .
\end{equation}
Hence $c^TSc=(c^0)^TSc^0+y^Ty$, and norm conservation becomes
\begin{equation}
y^Ty=D,\qquad D=W-(c^0)^TSc^0 .
\end{equation}
Thus $c^0$ is the matching solution of least norm, and $D$ is the norm that it leaves to be supplied. For $D<0$ the premises admit no function, and for $D=0$ they admit the single function with $c=c^0$. From here on I assume $D>0$.

\subsection*{Diagonal form of the energy}

Let $u_0$ be the function with coefficients $c^0$ inside the core and equal to $u_{\rm AE}$ outside. Let $w_a$ be $\sum_iP_{ia}b_i$ inside and zero outside. Then $u=u_0+\sum_ay_aw_a$. The function $u_0$ is continuous because $Cc^0=d$, and each $w_a$ is continuous because $CP=0$, so \eqref{eq:form} applies to all of them. Bilinearity gives
\begin{equation}
E_r=E_0+2g^Ty+y^TKy,
\end{equation}
with $E_0=R(u_0,u_0)$, $g_a=R(u_0,w_a)$ and $K_{ab}=R(w_a,w_b)$. The matrix $K$ is real and symmetric, so there is an orthogonal $U$ for which $U^TKU$ is diagonal. I order the eigenvalues as $e_1\le\dots\le e_\nu$, so that $e_1=e_{\min}$. I set $x=U^Ty$ and $f=U^Tg$, and I fix the signs of the columns of $U$ so that $f_i\ge0$. An orthogonal map preserves length, and the problem becomes
\begin{equation}
E_r=E_0+\sum_{i=1}^{\nu}(2f_ix_i+e_ix_i^2),\qquad\sum_{i=1}^{\nu}x_i^2=D .
\end{equation}

\subsection*{The global minimum on the sphere}

On the sphere I may add $\lambda(\sum_ix_i^2-D)$ to $E_r$ without changing its value. For any $\lambda>-e_1$, completing each square gives
\begin{equation}\label{eq:square}
E_r=E_0-\lambda D-\sum_i\frac{f_i^2}{e_i+\lambda}+\sum_i(e_i+\lambda)\Big(x_i+\frac{f_i}{e_i+\lambda}\Big)^2 .
\end{equation}
Every weight $e_i+\lambda$ is positive. The terms before the last sum are therefore a lower bound for $E_r$ on the whole sphere, and the bound is reached if and only if every square in that sum vanishes. The point at which they vanish lies on the sphere when
\begin{equation}\label{eq:sec}
\sigma(\lambda)\equiv\sum_i\frac{f_i^2}{(e_i+\lambda)^2}=D .
\end{equation}
To count the roots I note that, unless all $f_i$ vanish, $\sigma'=-2\sum_if_i^2/(e_i+\lambda)^3$ is negative for $\lambda>-e_1$. So $\sigma$ falls continuously and strictly from its limit $\sigma_*$ at $\lambda\to-e_1$ to zero at infinity. There is one root above $-e_1$ if $\sigma_*>D$, and none otherwise. If $f_i\ne0$ for some $i$ with $e_i=e_1$, then $\sigma_*$ is infinite and the root exists for every $D>0$.

For $\sigma_*>D$, with $\lambda$ that unique root, I have proved that the global minimum is unique and is given by
\begin{equation}\label{eq:min}
x_i=-\frac{f_i}{e_i+\lambda},\qquad E_{\min}=E_0-\lambda D-\sum_i\frac{f_i^2}{e_i+\lambda}.
\end{equation}
The coefficients of the optimal function are $c=c^0+PUx$. Any other stationary point on the sphere satisfies the Lagrange conditions $(e_i+\mu)x_i=-f_i$ with a multiplier $\mu\le-e_1$, since a larger multiplier would solve \eqref{eq:sec} and coincide with $\lambda$. By \eqref{eq:square} its energy is strictly higher.

I can also bracket the root. Keeping the first term of $\sigma$ gives $\sigma\ge f_1^2/(e_1+\lambda)^2$, and replacing each $e_i$ by $e_1$ gives $\sigma\le|f|^2/(e_1+\lambda)^2$. Therefore
\begin{equation}
f_1/\sqrt D\le e_1+\lambda\le|f|/\sqrt D ,
\end{equation}
and for $f_1>0$ bisection on this interval converges to the root.

The remaining case is $\sigma_*\le D$, in which $f_i=0$ for every $i$ with $e_i=e_1$. Here I add the constraint with $\lambda=-e_1$. The variables of the lowest eigenspace then drop out of the energy, and \eqref{eq:square} holds with both sums restricted to $e_i>e_1$. The minimum has $x_i=-f_i/(e_i-e_1)$ for those indices, which uses up the norm $\sigma_*$. Any vector of squared length $D-\sigma_*$ in the lowest eigenspace supplies the rest, so the minimiser is not unique when $\sigma_*<D$.

\subsection*{The tail produced by a jump at the core radius}

I now hold $u$ fixed and ask how $E_r(Q)$ falls as the cutoff $Q$ grows. I write $[w]=w(r_c^+)-w(r_c^-)$ for a jump. Let $n\ge M$ be the lowest order at which a derivative of $u$ jumps, and let $\Delta=[u^{(n)}]$.

Consider a function $w$ that is smooth on each side of $r_c$, is $O(r^{l+1})$ at the origin and decays exponentially with its derivatives, and let $Lw$ be evaluated on each side separately. With $\phi(r)=\hat\jmath(qr)$ I have $wL\phi-\phi Lw=(\phi w'-w\phi')'$. I integrate this over $(0,r_c)$ and $(r_c,\infty)$. The terms at the origin and at infinity vanish, and those at $r_c$ leave
\begin{equation}\label{eq:green}
q^2\tilde w=\widetilde{Lw}+\sqrt{2/\pi}\,\Big(q[w]\hat\jmath'(qr_c)-[w']\hat\jmath(qr_c)\Big).
\end{equation}
Each function $L^pu$ meets these conditions: inside the core it is $\sum_ic_ik_i^{2p}b_i$, and outside premise 1 applies. Using \eqref{eq:green} $s$ times, I obtain
\begin{equation}\label{eq:series}
\tilde u=\sqrt{\frac2\pi}\sum_{p=0}^{s-1}\frac{q[L^pu]\hat\jmath'(qr_c)-[(L^pu)']\hat\jmath(qr_c)}{q^{2p+2}}+\frac{\widetilde{L^su}}{q^{2s}} .
\end{equation}
The transform in the last term is bounded, because $\hat\jmath$ is bounded and $L^su$ is absolutely integrable. With $2s\ge n+2$ that term is $O(q^{-n-2})$.

Next, $L^pu$ is $(-1)^pu^{(2p)}$ plus lower derivatives of $u$ with coefficients that are smooth at $r_c$. A jump in \eqref{eq:series} therefore vanishes if its highest derivative is of order below $n$. For even $n=2p$ the first surviving one is $[L^pu]=(-1)^p\Delta$, and it contributes $(-1)^p\Delta\,q^{-n-1}\hat\jmath'(qr_c)$ to the sum. For odd $n=2p+1$ it is $[(L^pu)']=(-1)^p\Delta$, which contributes $-(-1)^p\Delta\,q^{-n-1}\hat\jmath(qr_c)$. Later terms carry at least one more power of $1/q$. With \eqref{eq:asym} the two cases combine into
\begin{equation}
\tilde u(q)=\sqrt{\frac2\pi}\,\frac{\Delta}{q^{n+1}}\cos\theta+O(q^{-n-2}),\qquad\theta=qr_c+\frac{(n-l)\pi}{2}.
\end{equation}
Squaring gives the kinetic energy per unit wave number,
\begin{equation}
\frac12q^2\tilde u^2=\frac{\Delta^2}{2\pi q^{2n}}(1+\cos2\theta)+O(q^{-2n-1}).
\end{equation}
One integration by parts shows that the term in $\cos2\theta$ contributes $O(Q^{-2n})$ to the integral from $Q$ to infinity, and the remainder contributes the same order. The non-oscillating term yields
\begin{equation}\label{eq:tail}
E_r(Q)=\frac{\Delta^2}{2\pi(2n-1)}\,Q^{-(2n-1)}+O(Q^{-2n}).
\end{equation}
Since $n\ge M$, imposing $M$ matching conditions makes the tail fall at least as fast as $Q^{-(2M-1)}$. The amplitude $\Delta$ and the constant in the remainder depend on $c$, and hence on the $q_c$ at which I optimise; \eqref{eq:tail} is a statement about one fixed function.

\subsection*{Matrix elements}

In this subsection $b_i$ and $b_i'$ outside an integral are taken at $r_c$. Applying \eqref{eq:green} to a basis function continued by zero outside the core gives the interior transforms:
\begin{equation}
\int_0^{r_c}b_i\,\hat\jmath(qr)\,dr=\frac{b_i'\hat\jmath(qr_c)-qb_i\hat\jmath'(qr_c)}{q^2-k_i^2}.
\end{equation}
Setting $q=k_j$ gives $S_{ij}$ for $j\ne i$. The limit $q\to k_i$, taken by l'H\^opital's rule with the differential equation of $\hat\jmath$, gives
\begin{equation}
S_{ii}=\frac{r_c}{2}\Big(\frac{b_i'^2}{k_i^2}+b_i^2-\frac{l(l+1)b_i^2}{k_i^2r_c^2}\Big)-\frac{b_ib_i'}{2k_i^2}.
\end{equation}
An integration by parts shows that the core contributes $(b_ib_j'+k_j^2S_{ij})/2$ to $T$ for the pair $i,j$. Together with the exterior integrals of $u_{\rm AE}$, these expressions fix $E_0$, $g$ and $K$ through the second form of \eqref{eq:form}.

\subsection*{Numerical illustration: a model of the Gd 4f channel}

I model the 4f channel of gadolinium ($l=3$) by the nodeless bound state of $V=-Z/r$ with an assumed effective charge $Z=20$:
\begin{equation}
u_{\rm AE}=Ar^4e^{-\zeta r},\qquad\zeta=Z/4,\qquad A^2=(2\zeta)^9/8! .
\end{equation}
I also assume $r_c=1.5$ bohr, $q_c=8$ bohr$^{-1}$ and $k_i=i\,k_1$ with $k_1=1.5$ bohr$^{-1}$. I take $N=5$ and $M=3$, so that the sphere is a circle. All numbers below are results of this model, not properties of gadolinium.

For the exterior transform I write $r^4\hat\jmath(qr)=\mathrm{Re}\,(\Pi e^{\mathrm iqr})$ with
\begin{equation}
\Pi(r)=r^4+6\mathrm i\,r^3/q-15r^2/q^2-15\mathrm i\,r/q^3 .
\end{equation}
Repeated integration by parts, with $\kappa=\zeta-\mathrm iq$, then gives
\begin{equation}
\int_{r_c}^\infty u_{\rm AE}\,\hat\jmath(qr)\,dr=A\,\mathrm{Re}\Big(e^{-\kappa r_c}\sum_{p=0}^4\frac{\Pi^{(p)}(r_c)}{\kappa^{p+1}}\Big).
\end{equation}
With the lower limit moved to zero this reduces to $2^4\,4!\,A\zeta q^4/(\zeta^2+q^2)^5$, from which the unmodified function has a residual energy of 1.730 hartree at $q_c$.

The core holds the norm $W=0.9626$, of which $c^0$ leaves $D=0.8955$. Evaluating \eqref{eq:form} by quadrature, I find $E_0=0.6172$ hartree, and diagonalising $K$ gives the $e_i$ and $f_i$ tabulated below. Since $f_1>0$, equation \eqref{eq:sec} has one root above $-e_1$. It is $\lambda=-0.0563$ hartree, and it fixes the last column.
\begin{center}
\begin{tabular}{cccc}
$i$ & $e_i$ (hartree) & $f_i$ (hartree) & $x_i$\\ \hline
1 & $0.1304$ & $0.0682$ & $-0.9216$\\
2 & $12.6820$ & $2.7153$ & $-0.2151$
\end{tabular}
\end{center}
Equation \eqref{eq:min} gives $E_{\min}=0.02084$ hartree, lower than the all-electron value by a factor of 83. As a check I set $x=\sqrt D\,(\cos t,\sin t)$ and minimise numerically over $t$. A search on the side $x_1<0$ returns the same $E_{\min}$. A search on the side $x_1>0$ finds a second local minimum at 0.272 hartree, which is higher, as \eqref{eq:square} requires.

The third derivative of the optimised function jumps by $\Delta=73.1$ bohr$^{-7/2}$. So $n=3$, and the leading term of \eqref{eq:tail} is $170.2\,Q^{-5}$ in atomic units. To test it I integrate $q^2\tilde u^2/2$ over one period of $\cos2\theta$, from $Q$ to $Q+\pi/r_c$, and divide by the drop of the leading term over the same interval. The ratios are 1.438, 1.057 and 1.003 at $Q=20$, 50 and 200 bohr$^{-1}$, the last within 3 per cent of unity. Finally, I integrate $q^2\tilde u^2/2$ directly from $q_c$ to 40 bohr$^{-1}$ and add the leading term of \eqref{eq:tail} for the rest. The sum is 0.02084 hartree, in agreement with $E_{\min}$ from \eqref{eq:min}.